# Why the fourth-order Kane expansion fails at high energy: test program

```python
# Result under test: the Kane law E(1 + alpha E) = g, g = hbar^2 k^2/(2 m), rises for all k,
# while its fourth-order expansion E4 = g - alpha g^2 turns over at E4 = 1/(4 alpha).
# Symbols: E energy above the band minimum (eV), k wavevector (1/nm), alpha nonparabolicity (1/eV),
# m band-edge mass, a = hbar^2/(2 m) (eV nm^2), F force from the field (eV/nm), time in fs.
# A velocity of 1 nm/fs is 1e8 cm/s.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

hbar = const.hbar / const.e * 1e15
a_free = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kT = const.k * 300.0 / const.e

# Rough typical inputs for InGaAs with an indium share near 0.53
mass, alpha = 0.042, 1.2
gap, split_off, valley_L = 0.74, 0.33, 0.5
phonon, eps_static, eps_high = 0.034, 13.9, 11.6
lattice = 0.587
length, field_kV_cm = 30.0, 100.0
F = field_kV_cm * 1e3 * 1e2 * 1e-9
a = a_free / mass
P = math.sqrt(a / alpha)


def kane_diag(k):
    """Energy and velocity of the upper level of the two-level Hamiltonian."""
    h = np.array([[0.0, P * k], [P * k, -1 / alpha]])
    w, c = np.linalg.eigh(h)
    return w[1], 2 * P * c[0, 1] * c[1, 1] / hbar


def kane(k):
    return (math.sqrt(1 + 4 * alpha * a * k * k) - 1) / (2 * alpha)


def k_of(E):
    return math.sqrt(E * (1 + alpha * E) / a)


def kane_velocity(E):
    return 2 * a * k_of(E) / (hbar * (1 + 2 * alpha * E))


# Fourth-order band from a symbolic expansion of the positive root
g, al = sp.symbols("g alpha", positive=True)
root = (sp.sqrt(1 + 4 * al * g) - 1) / (2 * al)
expansion = sp.expand(sp.series(root, g, 0, 3).removeO())
c1 = float(expansion.coeff(g, 1))
c2 = float(expansion.coeff(g, 2).subs(al, alpha))


def quartic(k):
    return c1 * a * k**2 + c2 * a**2 * k**4


def quartic_velocity(k, step=1e-4):
    return (quartic(k + step) - quartic(k - step)) / (2 * step * hbar)


# Turnover found numerically, compared with the formulas
top = minimize_scalar(lambda k: -quartic(k), bounds=(0.01, 1.2),
                      method="bounded", options={"xatol": 1e-10})
k_top, E_top = top.x, -top.fun
assert abs(E_top - 1 / (4 * alpha)) < 1e-9
assert abs(a * k_top**2 - 1 / (2 * alpha)) < 1e-5
assert quartic(1.2 * k_top) < E_top
E_kane_top, v_kane_top = kane_diag(k_top)
assert abs(E_kane_top - (math.sqrt(3) - 1) / (2 * alpha)) < 1e-5

# Kane law, velocity and error ratios against diagonalization
k_grid = np.linspace(0.01, 10 * k_top, 600)
levels = np.array([kane_diag(k)[0] for k in k_grid])
assert np.all(np.diff(levels) > 0)
for k in (0.1, 0.3, 0.6, 1.5):
    E, v = kane_diag(k)
    u = alpha * E
    assert abs(kane(k) - E) < 1e-10
    assert abs(kane_velocity(E) - v) < 1e-9
    slope = (kane_diag(k + 1e-4)[0] - kane_diag(k - 1e-4)[0]) / (2e-4 * hbar)
    assert abs(slope - v) < 1e-6
    assert abs(quartic(k) / E - (1 - 2 * u**2 - u**3)) < 1e-9
    assert abs(quartic_velocity(k) / v - (1 - 6 * u**2 - 4 * u**3)) < 1e-5
v_limit = math.sqrt(a / alpha) / hbar
assert abs(kane_diag(1e3)[1] / v_limit - 1) < 1e-5
peak = minimize_scalar(lambda k: -quartic_velocity(k), bounds=(0.01, k_top),
                       method="bounded", options={"xatol": 1e-8})
k_peak, v_peak = peak.x, -peak.fun
assert abs(a * k_peak**2 * 6 * alpha - 1) < 1e-3
mass_units = hbar**2 / (2 * a)
assert abs(v_peak - (2 / 3) / math.sqrt(3 * mass_units * alpha)) < 1e-6

# Energies at which the truncation is one per cent low
k_E = brentq(lambda k: quartic(k) / kane_diag(k)[0] - 0.99, 0.02, k_top)
k_v = brentq(lambda k: quartic_velocity(k) / kane_diag(k)[1] - 0.99, 0.02, k_top)
E_safe, v_safe = kane(k_E), kane(k_v)
assert v_safe < E_safe < E_top

# Power series alpha E = sum c_n (alpha g)^(n+1), from the defining equation
coef = [1]
for n in range(1, 80):
    coef.append(-sum(coef[i] * coef[n - 1 - i] for i in range(n)))
for n in range(80):
    assert coef[n] == (-1)**n * math.comb(2 * n, n) // (n + 1)


def partial_sum(x, terms):
    return sum(coef[n] * x**(n + 1) for n in range(terms)) / alpha


k_inside = math.sqrt(0.2 / (alpha * a))
assert abs(partial_sum(0.2, 80) - kane_diag(k_inside)[0]) < 1e-8
sums = [partial_sum(0.5, terms) for terms in range(2, 7)]
misses = [abs(s - E_kane_top) for s in sums]
assert all(later > earlier for earlier, later in zip(misses, misses[1:]))
k_radius = math.sqrt(1 / (4 * alpha * a))
E_radius = kane_diag(k_radius)[0]
assert abs(E_radius - (math.sqrt(2) - 1) / (2 * alpha)) < 1e-10


# Flights from rest in a uniform field, integrated in time
def truncated_flight(force):
    def turn(t, y):
        return quartic_velocity(y[1])

    def back(t, y):
        return y[0]
    turn.direction = -1
    back.direction = -1
    back.terminal = True
    s = solve_ivp(lambda t, y: [quartic_velocity(y[1]), force / hbar],
                  (0, 400), [0.0, 0.0], events=(turn, back),
                  rtol=1e-9, atol=1e-11, max_step=1.0)
    return s.t_events[0][0], s.y_events[0][0][0], s.t_events[1][0]


def arrive(t, y):
    return y[0] - length


arrive.terminal = True
t_turn, x_turn, t_back = truncated_flight(F)
x_turn_half = truncated_flight(F / 2)[1]
assert abs(x_turn * F - 1 / (4 * alpha)) < 1e-6
assert abs(x_turn_half * F / 2 - 1 / (4 * alpha)) < 1e-6
assert abs(t_back / t_turn - math.sqrt(2)) < 1e-4
assert x_turn < length
full = solve_ivp(lambda t, y: [kane_diag(y[1])[1], F / hbar], (0, 400),
                 [0.0, 0.0], events=arrive, rtol=1e-9, atol=1e-11, max_step=1.0)
t_cross = full.t_events[0][0]
k_end = full.y_events[0][0][1]
E_end, v_end = kane_diag(k_end)
assert abs(E_end - F * length) < 1e-6

# Neglected: split-off band and free-electron term (remote bands left out)
P3 = math.sqrt(a_free * (1 / mass - 1) * 3 / (2 / gap + 1 / (gap + split_off)))


def three_level(k):
    s, t = math.sqrt(2 / 3) * P3 * k, -math.sqrt(1 / 3) * P3 * k
    h = np.array([[0, s, t], [s, -gap, 0], [t, 0, -gap - split_off]])
    return np.linalg.eigvalsh(h)[-1] + a_free * k * k


assert abs(three_level(0.01) / (a * 0.01**2) - 1) < 1e-3
E_three = three_level(k_top)
assert abs(E_three / E_kane_top - 1) < 0.05
assert np.all(np.diff([three_level(k) for k in np.linspace(0.01, 3 * k_top, 200)]) > 0)
zone_share = k_top / (2 * math.pi / lattice)

# Neglected: polar optical phonon collisions, unit overlap, no screening
occupation = 1 / math.expm1(phonon / kT)
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e9
polar = 1 / eps_high - 1 / eps_static


def phonon_rate(k):
    total = 0.0
    for shift, weight in ((phonon, occupation), (-phonon, occupation + 1)):
        E_new = kane(k) + shift
        if E_new > 1e-12:
            q = k_of(E_new)
            total += (weight * q / (k * kane_velocity(E_new))
                      * math.log((k + q) / abs(k - q)))
    return coulomb * phonon * polar / hbar**2 * total


# Direct golden-rule sum with a narrow Gaussian in place of the delta function
k_test, width = k_of(0.2), 0.001
mu, mu_weight = np.polynomial.legendre.leggauss(200)
q = np.linspace(0.3, 0.8, 6001)
E_q = (np.sqrt(1 + 4 * alpha * a * q**2) - 1) / (2 * alpha)
inverse = (1 / (k_test**2 + q[:, None]**2 - 2 * k_test * q[:, None] * mu)) @ mu_weight
direct = 0.0
for shift, weight in ((phonon, occupation), (-phonon, occupation + 1)):
    delta = np.exp(-0.5 * ((E_q - 0.2 - shift) / width)**2) / (width * math.sqrt(2 * math.pi))
    direct += weight * np.sum(q**2 * inverse * delta) * (q[1] - q[0]) / (4 * math.pi**2)
direct *= 2 * math.pi / hbar * 2 * math.pi * coulomb * phonon * polar
# The finite Gaussian width shifts the sum by well under one per cent
assert abs(direct / phonon_rate(k_test) - 1) < 0.01
collisions = quad(lambda k: phonon_rate(k) * hbar / F, 1e-5, k_end,
                  points=[k_of(phonon)], limit=200)[0]

# Neglected: band-to-band tunnelling through the two-band barrier
P_gap = math.sqrt(a * gap)
exponent = 2 * quad(lambda e: math.sqrt(e * (gap - e)) / (P_gap * F), 0, gap)[0]
assert abs(exponent / (math.pi * gap**2 / (4 * P_gap * F)) - 1) < 1e-6

# Neglected: degeneracy of the source and confinement in a film
source_cm3, film = 1e18, 10.0


def density(level):
    def occupied(k):
        return k * k / (math.exp((kane(k) - level) / kT) + 1) / math.pi**2
    return quad(occupied, 0, 2.0, limit=200)[0]


fermi = brentq(lambda level: density(level) - source_cm3 * 1e-21, -0.3, 0.4)
E_film = kane(math.pi / film)
assert E_end + max(fermi, 0) < valley_L < gap

print("INPUTS (material values rough)")
print(f"mass = {mass} m0; alpha = {alpha} /eV; temperature = 300 K")
print(f"channel length = {length:.0f} nm; field = {field_kV_cm:.0f} kV/cm")
print(f"potential drop along channel = {F * length:.3f} V")
print(f"hbar^2/(2m) = {a:.4f} eV nm^2")
print("TURNOVER")
print(f"top of truncated band = {E_top:.4f} eV")
print(f"wavevector at the top = {k_top:.4f} /nm")
print(f"parabolic energy at that wavevector = {a * k_top**2:.4f} eV")
print(f"Kane energy at that wavevector = {E_kane_top:.4f} eV")
print(f"Kane velocity at that wavevector = {v_kane_top:.3f}e8 cm/s")
print(f"Kane limiting velocity = {v_limit:.3f}e8 cm/s")
print(f"peak velocity of truncated band = {v_peak:.3f}e8 cm/s")
print(f"truncated energy at its velocity peak = {quartic(k_peak):.4f} eV")
print("RANGE OF USE")
print(f"Kane energy where truncated energy is 1% low = {E_safe:.4f} eV")
print(f"Kane energy where truncated velocity is 1% low = {v_safe:.4f} eV")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"Kane energy at edge of series convergence = {E_radius:.4f} eV")
for order, value in zip((4, 6, 8, 10, 12), sums):
    print(f"sum to order k^{order} at the turnover wavevector = {value:.4f} eV")
print("FLIGHT FROM REST")
print(f"truncated carrier turns back at = {x_turn:.2f} nm")
print(f"time of turning = {t_turn:.2f} fs")
print(f"truncated carrier is back at start after = {t_back:.2f} fs")
print(f"turning distance at half the field = {x_turn_half:.2f} nm")
print(f"Kane carrier crosses channel in = {t_cross:.2f} fs")
print(f"Kane energy at channel end = {E_end:.4f} eV")
print(f"Kane velocity at channel end = {v_end:.3f}e8 cm/s")
print("NEGLECTED EFFECTS")
print(f"gap = {gap} eV; split-off = {split_off} eV; L valley = {valley_L} eV (rough)")
print(f"three-level energy at turnover wavevector = {E_three:.4f} eV")
print(f"three-level minus Kane, relative = {100 * (E_three / E_kane_top - 1):.1f} %")
print(f"turnover wavevector / (2 pi / lattice constant) = {zone_share:.3f}")
print(f"lattice constant = {lattice} nm; LO phonon = {phonon} eV (rough)")
print(f"static, high-frequency permittivity = {eps_static}, {eps_high} (rough)")
print(f"phonon collision rate at 0.2 eV = {phonon_rate(k_test) * 1e3:.2f} /ps")
print(f"phonon collision rate integrated along the collision-free flight = {collisions:.3f}")
print(f"share crossing without phonon collision = {math.exp(-collisions):.3f}")
print(f"tunnelling exponent across the gap = {exponent:.1f}")
print(f"tunnelling probability in a longer region at this field (drop of at least the gap) = {math.exp(-exponent):.1e}")
print(f"source density = {source_cm3:.0e} /cm^3")
print(f"source Fermi level above band minimum = {fermi:.4f} eV")
print(f"channel-end energy for start at Fermi level = {E_end + fermi:.4f} eV")
print(f"confinement energy in a {film:.0f} nm film = {E_film:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (material values rough)
mass = 0.042 m0; alpha = 1.2 /eV; temperature = 300 K
channel length = 30 nm; field = 100 kV/cm
potential drop along channel = 0.300 V
hbar^2/(2m) = 0.9071 eV nm^2
TURNOVER
top of truncated band = 0.2083 eV
wavevector at the top = 0.6777 /nm
parabolic energy at that wavevector = 0.4167 eV
Kane energy at that wavevector = 0.3050 eV
Kane velocity at that wavevector = 1.079e8 cm/s
Kane limiting velocity = 1.321e8 cm/s
peak velocity of truncated band = 0.719e8 cm/s
truncated energy at its velocity peak = 0.1157 eV
RANGE OF USE
Kane energy where truncated energy is 1% low = 0.0579 eV
Kane energy where truncated velocity is 1% low = 0.0336 eV
thermal energy kT = 0.0259 eV
Kane energy at edge of series convergence = 0.1726 eV
sum to order k^4 at the turnover wavevector = 0.2083 eV
sum to order k^6 at the turnover wavevector = 0.4167 eV
sum to order k^8 at the turnover wavevector = 0.1562 eV
sum to order k^10 at the turnover wavevector = 0.5208 eV
sum to order k^12 at the turnover wavevector = -0.0260 eV
FLIGHT FROM REST
truncated carrier turns back at = 20.83 nm
time of turning = 44.61 fs
truncated carrier is back at start after = 63.09 fs
turning distance at half the field = 41.67 nm
Kane carrier crosses channel in = 44.14 fs
Kane energy at channel end = 0.3000 eV
Kane velocity at channel end = 1.075e8 cm/s
NEGLECTED EFFECTS
gap = 0.74 eV; split-off = 0.33 eV; L valley = 0.5 eV (rough)
three-level energy at turnover wavevector = 0.3105 eV
three-level minus Kane, relative = 1.8 %
turnover wavevector / (2 pi / lattice constant) = 0.063
lattice constant = 0.587 nm; LO phonon = 0.034 eV (rough)
static, high-frequency permittivity = 13.9, 11.6 (rough)
phonon collision rate at 0.2 eV = 8.16 /ps
phonon collision rate integrated along the collision-free flight = 0.268
share crossing without phonon collision = 0.765
tunnelling exponent across the gap = 52.5
tunnelling probability in a longer region at this field (drop of at least the gap) = 1.6e-23
source density = 1e+18 /cm^3
source Fermi level above band minimum = 0.0686 eV
channel-end energy for start at Fermi level = 0.3686 eV
confinement energy in a 10 nm film = 0.0816 eV
done: every assertion held
```
